# Why a hydrogen series misplaces the ionization limit of silicon donors: a numerical check

```python
# Result under test: a hydrogen fit E_n = I_fit - R_fit/n^2 through the donor
# lines 2p+- and 3p+- misses the true limit I by (4*B2 - 9*B3)/5, where B2 and
# B3 are the binding energies. The error comes from mixing of angular momenta
# l = 1, 3, 5, ... by the anisotropic mass.
# Model: H = p^2 - lam*p_z^2 - 2/r, lam = 1 - m_t/m_l; lengths in a_t, energies
# in R_t (Bohr radius and Rydberg of the transverse mass with screening).
import numpy as np
from scipy import constants as sc
from scipy.special import gammaln, lpmv

BETA = 0.6       # decay constant of the radial basis, 1/a_t
NRAD = 30        # radial functions for each l
ODD = list(range(1, 20, 2))


def laguerre(alpha, x):
    """Associated Laguerre polynomials of degree 0..NRAD-1."""
    out = np.zeros((NRAD, len(x)))
    out[0] = 1.0
    out[1] = 1.0 + alpha - x
    for k in range(1, NRAD - 1):
        out[k + 1] = ((2*k + 1 + alpha - x)*out[k]
                      - (k + alpha)*out[k - 1])/(k + 1)
    return out


def radial(l, r):
    """Orthonormal radial functions and their derivatives at points r."""
    x = 2*BETA*r
    k = np.arange(NRAD)[:, None]
    norm = np.sqrt((2*BETA)**3*np.exp(gammaln(k + 1) - gammaln(k + 2*l + 3)))
    poly = laguerre(2*l + 2, x)
    dpoly = np.zeros_like(poly)
    dpoly[1:] = -laguerre(2*l + 3, x)[:-1]
    decay = np.exp(-x/2)
    value = norm*decay*x**l*poly
    slope = 2*BETA*norm*decay*(l*x**(l - 1.0)*poly - x**l*poly/2 + x**l*dpoly)
    return value, slope


x_nodes, x_weights = np.polynomial.laguerre.laggauss(90)
r_nodes = x_nodes/(2*BETA)
r_weights = x_weights*np.exp(x_nodes)*r_nodes**2/(2*BETA)
TABLE = {l: radial(l, r_nodes) for l in range(0, 21)}
for l in (0, 1, 9, 19):
    overlap = (TABLE[l][0]*r_weights) @ TABLE[l][0].T
    assert np.allclose(overlap, np.eye(NRAD), atol=1e-8)


def ang(l, m):
    return np.sqrt((l*l - m*m)/(4*l*l - 1.0))


def solve_mass(lam, ls, m=1):
    """Eigenstates with anisotropic kinetic energy and spherical potential."""
    size = len(ls)*NRAD
    h = np.zeros((size, size))
    for i, l in enumerate(ls):
        f, d = TABLE[l]
        fr = f/r_nodes
        up = d - l*fr
        down = d + (l + 1)*fr
        kin = (d*r_weights) @ d.T + l*(l + 1)*(fr*r_weights) @ fr.T
        pz2 = ang(l + 1, m)**2*(up*r_weights) @ up.T
        if l > 0:
            pz2 = pz2 + ang(l, m)**2*(down*r_weights) @ down.T
        s = slice(i*NRAD, (i + 1)*NRAD)
        h[s, s] = kin - lam*pz2 - 2*(f*r_weights) @ fr.T
        if i + 1 < len(ls):
            f2, d2 = TABLE[l + 2]
            down2 = d2 + (l + 3)*f2/r_nodes
            block = -lam*ang(l + 1, m)*ang(l + 2, m)*(up*r_weights) @ down2.T
            t = slice((i + 1)*NRAD, (i + 2)*NRAD)
            h[s, t] = block
            h[t, s] = block.T
    return np.linalg.eigh((h + h.T)/2)


def solve_potential(lam, ls):
    """Same levels after stretching z: spherical mass, anisotropic potential."""
    u, wu = np.polynomial.legendre.leggauss(120)
    y = np.array([lpmv(1, l, u) for l in ls])
    y = y/np.sqrt((y**2) @ wu)[:, None]
    angular = (y*wu/np.sqrt(1 - lam*u**2)) @ y.T
    size = len(ls)*NRAD
    h = np.zeros((size, size))
    for i, l in enumerate(ls):
        f, d = TABLE[l]
        fr = f/r_nodes
        s = slice(i*NRAD, (i + 1)*NRAD)
        h[s, s] += (d*r_weights) @ d.T + l*(l + 1)*(fr*r_weights) @ fr.T
        for j, l2 in enumerate(ls):
            t = slice(j*NRAD, (j + 1)*NRAD)
            h[s, t] -= 2*angular[i, j]*(fr*r_weights) @ TABLE[l2][0].T
    return np.linalg.eigvalsh((h + h.T)/2)


def fit_limit(lines, ns):
    """Solve the two hydrogen-series equations for (I_fit, R_fit)."""
    matrix = np.array([[1.0, -1.0/n**2] for n in ns])
    return np.linalg.solve(matrix, np.array(lines))


# Hydrogen fit to the stated binding energies
B2, B3 = 6.40, 3.12
limit = 45.00
line2, line3 = limit - B2, limit - B3
fitted, r_fit = fit_limit([line2, line3], [2, 3])
error = fitted - limit
assert abs(error - (4*B2 - 9*B3)/5) < 1e-10
other = fit_limit([60 - B2, 60 - B3], [2, 3])[0] - 60
assert abs(other - error) < 1e-10
assert 0.45 < abs(error) < 0.55
to_cm = sc.e*1e-3/(sc.h*sc.c*100)

# Silicon effective-mass levels; the third one carries the customary label
# 4p+- but is mainly l = 3 at this mass ratio
m_t, m_l, eps = 0.1905, 0.916, 11.4
lam = 1 - m_t/m_l
rydberg = sc.value('Rydberg constant times hc in eV')*1e3
R_t = rydberg*m_t/eps**2
a_t = sc.value('Bohr radius')*1e9*eps/m_t
energy, vectors = solve_mass(lam, ODD)
b2, b3, b4 = -R_t*energy[:3]
check = -R_t*solve_potential(lam, ODD)[:3]
assert np.allclose([b2, b3, b4], check, atol=0.003)
assert abs(b2 - B2) < 0.02 and abs(b3 - B3) < 0.02
model_error = fit_limit([-b2, -b3], [2, 3])[0]
next_error = fit_limit([-b3, -b4], [3, 4])[0]
assert abs(model_error - error) < 0.03
assert abs(next_error) > abs(model_error)

# Equal masses restore the hydrogen series
iso = -solve_mass(0.0, ODD)[0][:2]
assert np.allclose(iso, [1/4, 1/9], atol=1e-7)

# Without mixing of l the series is hydrogenic at the full anisotropy
p_only = -R_t*solve_mass(lam, [1])[0][:2]
R_p = R_t/(1 - lam/5)
assert np.allclose(p_only, [R_p/4, R_p/9], atol=1e-5)
p_error = fit_limit(-p_only, [2, 3])[0]
assert abs(p_error) < 1e-4
g2, g3 = b2 - p_only[0], b3 - p_only[1]
assert g2 > 0 and g3 > 0
assert abs((4*g2 - 9*g3)/5 - model_error) < 1e-4
pf = -R_t*solve_mass(lam, [1, 3])[0][:2]
pf_error = fit_limit(-pf, [2, 3])[0]

# Weak anisotropy: first-order slope 1/5, error of second order
small = []
for weak in (0.02, 0.04):
    e = solve_mass(weak, ODD)[0][:2]
    for n, level in zip((2, 3), e):
        assert abs((-level*n*n - 1)/weak - 0.2) < 0.02
    small.append(fit_limit(e, [2, 3])[0])
growth = small[1]/small[0]
assert abs(growth - 4) < 0.3

# Sizes of neglected effects
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e12      # meV nm


def density(index, r):
    c = vectors[:, index].reshape(len(ODD), NRAD)
    return sum((c[i] @ radial(l, r)[0])**2 for i, l in enumerate(ODD))


core_radius = 0.25
q, wq = np.polynomial.legendre.leggauss(30)
rc = (q + 1)/2*core_radius/a_t
wc = wq/2*core_radius/a_t
core = [6*np.sum(wc*rc**2*density(i, rc)*coulomb*(1 - 1/eps)/(rc*a_t))
        for i in (0, 1)]
alpha = 0.5e-3                                # 1/meV
nonpar = []
for i in (0, 1):
    dens = density(i, r_nodes)
    assert abs(np.sum(r_weights*dens) - 1) < 1e-7
    # H psi = E psi turns the squared kinetic energy into (E - V)^2
    t2 = np.sum(r_weights*dens*(energy[i] + 2/r_nodes)**2)
    nonpar.append(alpha*R_t**2*t2)
nonpar_error = (4*nonpar[0] - 9*nonpar[1])/5
r_rms = a_t*np.sqrt(np.sum(r_weights*density(1, r_nodes)*r_nodes**2))
ion_density = 1e12                            # cm^-3
spacing = (3/(4*np.pi*ion_density))**(1/3)*1e7
field = coulomb/(eps*spacing**2)              # meV/nm for charge e
gap = min(np.min(np.abs(solve_mass(lam, list(range(start, 20, 2)), m)[0]
                        - energy[1]))
          for m, start in ((0, 0), (1, 2), (2, 2)))*R_t
stark = (field*r_rms)**2/gap
temperature = 10.0
kT = sc.k*temperature/sc.e*1e3
hot = 5*np.exp(-10.0/kT)
hot_fraction = hot/(1 + hot)
step = 0.01
s2 = fit_limit([line2 + step, line3], [2, 3])[0] - fitted
s3 = fit_limit([line2, line3 + step], [2, 3])[0] - fitted
reading = np.hypot(s2, s3)
eps_alt = 11.7
alt = (eps/eps_alt)**2
for size in (core[0], core[1], abs(nonpar_error), stark, reading):
    assert size < 0.1*abs(error)

print(f"Stated binding 2p+-, 3p+-: {B2:.2f}, {B3:.2f} meV")
print(f"Chosen true limit: {limit:.2f} meV")
print(f"Lines 2p+-, 3p+-: {line2:.2f}, {line3:.2f} meV")
print(f"Line spacing: {line3 - line2:.2f} meV")
print(f"Fitted R_fit: {r_fit:.3f} meV")
print(f"Fitted limit: {fitted:.3f} meV")
print(f"Limit error: {error:.3f} meV = {error*to_cm:.2f} cm^-1")
print(f"4*B2, 9*B3: {4*B2:.2f}, {9*B3:.2f} meV")
print(f"Masses m_t, m_l: {m_t:.4f}, {m_l:.3f} electron masses")
print(f"Dielectric constant: {eps:.1f}; lam: {lam:.4f}")
print(f"R_t: {R_t:.3f} meV; a_t: {a_t:.3f} nm")
print(f"Computed 2p+-, 3p+-, 4p+-: {b2:.3f}, {b3:.3f}, {b4:.3f} meV")
print(f"Second method: {check[0]:.3f}, {check[1]:.3f}, {check[2]:.3f} meV")
print(f"Error from computed 2p+-, 3p+-: {model_error:.3f} meV")
print(f"Error from computed 3p+-, 4p+-: {next_error:.3f} meV")
print(f"l=1 only, Rydberg: {R_p:.3f} meV")
print(f"l=1 only, levels: {p_only[0]:.3f}, {p_only[1]:.3f} meV")
print(f"l=1 only, limit error: {abs(p_error):.4f} meV")
print(f"Lowering g2, g3 by mixing: {g2:.3f}, {g3:.3f} meV")
print(f"Error with l=1 and 3 only: {pf_error:.3f} meV")
print(f"Error growth, lam 0.02 to 0.04: factor {growth:.3f}")
print(f"Remedy, limit from 2p+-: {line2 + b2:.3f} meV")
print(f"Remedy, limit from 3p+-: {line3 + b3:.3f} meV")
print(f"With eps {eps_alt}: 2p+- {b2*alt:.3f}, 3p+- {b3*alt:.3f} meV")
print(f"With eps {eps_alt}: limit error {model_error*alt:.3f} meV")
print(f"Core radius: {core_radius:.2f} nm")
print(f"Core shift 2p+-, 3p+-: {core[0]:.1e}, {core[1]:.1e} meV")
print(f"Nonparabolicity coefficient: {alpha*1e3:.1f} per eV")
print(f"Its shifts 2p+-, 3p+-: {nonpar[0]:.3f}, {nonpar[1]:.3f} meV")
print(f"Its change of limit error: {nonpar_error:.4f} meV")
print(f"Ionized impurities: {ion_density:.0e} cm^-3")
print(f"Impurity distance: {spacing:.0f} nm; field {field*1e4:.2f} V/cm")
print(f"3p+- rms radius: {r_rms:.1f} nm")
print(f"Nearest Stark-coupled level: {gap:.3f} meV away")
print(f"Second-order Stark estimate 3p+-, no core shifts: {stark:.1e} meV")
print(f"kT at {temperature:.0f} K: {kT:.3f} meV")
print(f"Upper ground-multiplet fraction: {hot_fraction:.1e}")
print(f"Limit error from {step:.2f} meV readings: {reading:.3f} meV")
print("all good")
```

Output:

```
Stated binding 2p+-, 3p+-: 6.40, 3.12 meV
Chosen true limit: 45.00 meV
Lines 2p+-, 3p+-: 38.60, 41.88 meV
Line spacing: 3.28 meV
Fitted R_fit: 23.616 meV
Fitted limit: 44.504 meV
Limit error: -0.496 meV = -4.00 cm^-1
4*B2, 9*B3: 25.60, 28.08 meV
Masses m_t, m_l: 0.1905, 0.916 electron masses
Dielectric constant: 11.4; lam: 0.7920
R_t: 19.944 meV; a_t: 3.167 nm
Computed 2p+-, 3p+-, 4p+-: 6.402, 3.120, 2.187 meV
Second method: 6.402, 3.120, 2.187 meV
Error from computed 2p+-, 3p+-: -0.494 meV
Error from computed 3p+-, 4p+-: -0.988 meV
l=1 only, Rydberg: 23.698 meV
l=1 only, levels: 5.924, 2.633 meV
l=1 only, limit error: 0.0000 meV
Lowering g2, g3 by mixing: 0.477, 0.487 meV
Error with l=1 and 3 only: -0.245 meV
Error growth, lam 0.02 to 0.04: factor 4.125
Remedy, limit from 2p+-: 45.002 meV
Remedy, limit from 3p+-: 45.000 meV
With eps 11.7: 2p+- 6.078, 3p+- 2.962 meV
With eps 11.7: limit error -0.469 meV
Core radius: 0.25 nm
Core shift 2p+-, 3p+-: 3.4e-03, 1.0e-03 meV
Nonparabolicity coefficient: 0.5 per eV
Its shifts 2p+-, 3p+-: 0.049, 0.018 meV
Its change of limit error: 0.0059 meV
Ionized impurities: 1e+12 cm^-3
Impurity distance: 620 nm; field 3.28 V/cm
3p+- rms radius: 28.7 nm
Nearest Stark-coupled level: 0.208 meV away
Second-order Stark estimate 3p+-, no core shifts: 4.3e-04 meV
kT at 10 K: 0.862 meV
Upper ground-multiplet fraction: 4.6e-05
Limit error from 0.01 meV readings: 0.020 meV
all good
```
